Photon-assisted dc drift velocity of a superlattice miniband

**Result and conventions**

Electrons in one miniband of width Δ and spatial period d are driven by a dc field E0 and an ac field of amplitude E1 and angular frequency ω. With a constant relaxation time τ, the drift velocity averaged over one ac cycle, after transients have died out, is

v_dc = Σ_n J_n²(α) v_ET(E0 + nħω/(ed)), n = 0, ±1, ±2, …   (1)

α = eE1d/(ħω)

v_ET(E) = v0 C x/(1 + x²), x = eEdτ/ħ, v0 = Δd/(2ħ)

J_n is the Bessel function, v_ET is the Esaki-Tsu velocity of the undriven miniband, and C is the equilibrium average of cos kd. Each order n contributes the static velocity at a field shifted by n photon energies per period.

Here e > 0, and E(t) = E0 + E1 cos ωt is defined so that the force on an electron is +eE. E is therefore minus the electric field component along the growth axis, and a positive velocity is motion along the dc force. The assumptions are:

- a cosine band, ε(k) = (Δ/2)(1 − cos kd), with separable transverse motion;
- no transfer to other minibands;
- fields uniform in space;
- relaxation at the single rate 1/τ towards a fixed equilibrium f0 that is even in k and has the same density as f.

Within this model E1 and ω are arbitrary.

**From the Boltzmann equation to a memory integral**

The equation of motion and the band velocity are

ħ dk/dt = eE(t), v(k) = (1/ħ) dε/dk = v0 sin kd

The Boltzmann equation is linear, and neither the force nor τ depends on transverse momentum. That momentum can be integrated out, leaving

∂f/∂t + (eE/ħ) ∂f/∂k = −(f − f0)/τ

Along a trajectory k(t') the left side is the total derivative df/dt'. Multiplying by e^{t'/τ} gives

d/dt' [e^{t'/τ} f] = e^{t'/τ} f0(k(t'))/τ

Integrate from the distant past, where the initial condition has been forgotten, up to t, and set t' = t − s:

f(k,t) = ∫_0^∞ (ds/τ) e^{−s/τ} f0(k − Φ/d)

Φ(t,s) = (ed/ħ) ∫_{t−s}^{t} E(t') dt'

Over all electrons, the time s since the last relaxation has probability density e^{−s/τ}/τ. Since then each electron has moved by Φ/d in k.

For the mean velocity, normalize f0 to one and substitute k = p + Φ/d. The integrand is periodic, so the limits over one Brillouin zone need no change:

∫dk sin(kd) f0(k − Φ/d) = ∫dp f0(p) [sin pd cos Φ + cos pd sin Φ]

The first term vanishes because f0 is even. The second is C sin Φ. Hence

v(t) = v0 C ∫_0^∞ (ds/τ) e^{−s/τ} sin Φ(t,s)   (2)

For a nondegenerate gas f0 is proportional to exp(z cos kd) with z = Δ/(2kT), where k in kT is Boltzmann's constant. The integral representations of the modified Bessel functions then give C = I1(z)/I0(z). For a degenerate gas (2) still holds, with C averaged over the actual equilibrium occupation.

**The cycle average**

With ω_B = eE0d/ħ, integration of the field gives

Φ = ω_B s + α[sin ωt − sin ω(t−s)]

The factor α arises from (ed/ħ)(E1/ω). The Jacobi-Anger expansion, e^{iα sin θ} = Σ_n J_n(α)e^{inθ}, is applied to the first sine and its complex conjugate to the second:

exp{iα[sin ωt − sin ω(t−s)]} = Σ_n Σ_m J_n J_m e^{i(n−m)ωt} e^{imωs}   (3)

Averaging over t removes every term with n ≠ m:

⟨exp{iα[sin ωt − sin ω(t−s)]}⟩ = Σ_n J_n² e^{inωs}   (4)

Multiply by e^{iω_B s} and take the imaginary part:

⟨sin Φ⟩ = Σ_n J_n² sin[(ω_B + nω)s]

Setting s = 0 in (4) shows that Σ_n J_n² = 1. The series therefore converges absolutely and may be integrated term by term. With x_n = (ω_B + nω)τ and u = s/τ,

∫_0^∞ du e^{−u} e^{i x_n u} = 1/(1 − i x_n) = (1 + i x_n)/(1 + x_n²)   (5)

The imaginary part is x_n/(1 + x_n²). Since x_n = (ed τ/ħ)[E0 + nħω/(ed)], this is (1).

The squares belong to the dc component. Inserting (3) into (2) without averaging gives the full waveform, whose cross products J_n J_m carry the harmonics:

v(t) = v0 C Im Σ_n Σ_m J_n J_m e^{i(n−m)ωt}/(1 − i x_m)

If the band is not a cosine, write ε = const − Σ_l A_l cos lkd. The l-th harmonic has velocity (l d A_l/ħ) sin lkd and accumulates the phase lΦ. The same steps give

v_dc = Σ_l (l d A_l/ħ) C_l Σ_n J_n²(lα) X_ln/(1 + X_ln²)

X_ln = (lω_B + nω)τ, C_l = ⟨cos lkd⟩_0

The cosine band has A_1 = Δ/2 and no other term, which restores (1).

**Limits**

*Weak ac field.* For small α, J_0² ≈ 1 − α²/2 and J_±1² ≈ α²/4. With δ = ħω/(ed),

v_dc ≈ v_ET(E0) + (α²/4)[v_ET(E0+δ) + v_ET(E0−δ) − 2v_ET(E0)]

If δ is also small on the scale over which v_ET curves, the bracket becomes δ²v_ET''. Because αδ = E1, the correction is E1²v_ET''/4, the ordinary rectification of a curved characteristic.

*Slow ac field.* The identity sin ωt − sin ω(t−s) = 2 sin(ωs/2) cos ω(t − s/2) turns the average (4) into J_0(2α sin(ωs/2)). Equation (1) is thus equivalent to

v_dc = v0 C ∫_0^∞ (ds/τ) e^{−s/τ} sin(ω_B s) J_0(2α sin(ωs/2))   (6)

At fixed E1, the argument of J_0 is (eE1d/ħ)s[1 − ω²s²/24 + …]. As ω → 0 this gives the cycle average of v_ET at the instantaneous field, with an error of order (ωτ)². For ω_Bτ = 1 and eE1dτ/ħ = 2, the deviation in units of v0C is −3.79×10⁻⁶ at ωτ = 0.02 and −9.46×10⁻⁷ at ωτ = 0.01, a factor of four for a halved frequency.

*Fast ac field.* At fixed α and E0, the orders n and −n nearly cancel when ωτ is large. For n ≥ 1 their combined Esaki-Tsu factor is

1/(ω_Bτ + nωτ) + 1/(ω_Bτ − nωτ) ≈ −2ω_Bτ/(nωτ)²

To leading order v_dc = J_0²(α)v_ET(E0). At a zero of J_0 this term disappears, and the small remainder is negative for positive E0.

**Negative mobility and its energy supply**

Differentiating (1) at E0 = 0 and dividing by the undriven mobility μ_0 = v0Cedτ/ħ gives

μ/μ_0 = Σ_n J_n²(α) [1 − (nωτ)²]/[1 + (nωτ)²]²   (7)

The n = 0 term is never negative. If ωτ > 1, every other term is negative or zero. At a zero of J_0, ωτ > 1 is therefore sufficient for a negative zero-bias mobility. The mechanism is visible in (1): a small positive E0 moves the fields ±nδ to E0 ± nδ. Beyond the Esaki-Tsu peak the velocity falls with field, so the positive contribution shrinks while the negative one grows.

To find the energy source, multiply the Boltzmann equation by ε(k) and integrate over k. Integration by parts turns the force term into −eEv:

d⟨ε⟩/dt = eEv − (⟨ε⟩ − ⟨ε⟩_0)/τ

In the periodic state the left side averages to zero. The real part of (5) gives the mean cosine as C Σ_n J_n²/(1 + x_n²), so the mean absorbed power per electron is

P = (ΔC/2τ) [1 − Σ_n J_n²/(1 + x_n²)] = (ΔC/2τ) Σ_n J_n² x_n²/(1 + x_n²) ≥ 0

The last step uses Σ_n J_n² = 1. If v_n denotes the n-th term of (1), the same expression reads

P = Σ_n (v_n/d)(eE0d + nħω)

Each order acts as a net transfer rate v_n/d between neighbouring periods, with energy eE0d + nħω absorbed per transfer. The dc part, eE0v_dc, may be negative; the ac field then supplies the difference.

**Implementation**

In practical units, eEd in meV is 0.1 × E(kV/cm) × d(nm). Because |x/(1+x²)| ≤ 1/2, truncation at |n| ≤ N causes an error no larger than

(v0C/2)[1 − Σ_{|n|≤N} J_n²]

The weights drop rapidly once |n| exceeds α. For slow drives α is large and many orders are needed; (6) is then a convenient alternative.

Equation (1) was tested against direct integration of the Boltzmann equation on a grid of 32 k values. The drives were ωτ = 2.513 with α = 2.418, and ωτ = 1 with α = 3, each at dc fields of 0.02, 4, 8, 14 and 20 kV/cm in the example below. The largest difference in the ten cases was 1.1×10⁻⁸ of v0C.

**Example: a GaAs/AlGaAs superlattice at 2 THz**

The inputs are rough typical values: 6 nm wells, 2 nm barriers, a 0.25 eV offset, an effective mass of 0.067 free-electron masses in both layers, T = 300 K and τ = 0.2 ps. The ac field inside the sample is 25 kV/cm.

A one-band effective-mass calculation gives Δ = 47.7 meV. Going from 21 to 41 plane waves changes this by 0.001 meV, and wave matching at the interfaces gives the same width. With kT = 25.85 meV, z = 47.71/51.70 = 0.923 and C = 0.418. From ħ/τ = 3.291 meV, ħ = 0.658 meV ps, so

v0 = 47.71 × 8/(2 × 0.658) nm/ps ≈ 290 nm/ps = 29.0×10⁶ cm/s

v0C = 12.13×10⁶ cm/s

The undriven velocity peaks at half this value, 6.065×10⁶ cm/s, at the field ħ/(edτ) = 3.291/0.8 = 4.11 kV/cm. The photon energy is 8.271 meV, hence

δ = 8.271/0.8 = 10.34 kV/cm, α = 20/8.271 = 2.418, ωτ = 8.271/3.291 = 2.51

This α lies close to the first zero of J_0: J_0² is 0.00005, while J_±1² = 0.2665 and J_±2² = 0.1882.

At E0 = 4 kV/cm the order n = −1 sees 4 − 10.34 = −6.34 kV/cm, or x = −1.541. Its contribution is

12.13 × 0.2665 × (−1.541)/(1 + 1.541²) = −1.48 (10⁶ cm/s)

The order n = +1 sees 14.34 kV/cm, far down the falling side, and gives only +0.86. The pair leaves −0.62, the pair n = ±2 adds −0.16, and the total is −0.80×10⁶ cm/s. Without the ac field the velocity at this bias would be +6.06×10⁶ cm/s. The nine orders |n| ≤ 4 miss the full sum by less than 0.0002×10⁶ cm/s, well inside the truncation bound of 0.004×10⁶ cm/s.

The zero-bias mobility changes from 2949 to −199 cm²/Vs, a ratio of −0.068. The velocity turns positive at 10.2 kV/cm. At 4 kV/cm the dc power is −3.2 meV/ps per electron and the total absorbed power is 44.1 meV/ps, so the ac field supplies 47.3 meV/ps.

At 14 kV/cm the order n = −1 sees 3.66 kV/cm, close to the Esaki-Tsu peak, and contributes +1.61. The order n = −2 contributes −1.02, and the sum over all orders is +1.31×10⁶ cm/s. The total has a local maximum near this field. At 17 kV/cm equation (1) gives +1.45 for n = −1 and −1.13 for n = −2, and the total is only +0.94×10⁶ cm/s. At 20 kV/cm the total is back at +1.33×10⁶ cm/s, because the n = −2 term has shrunk to −0.37 as its shifted field approaches zero.

**How far a real device departs from the model**

The table gives velocities in 10⁶ cm/s with the applied fields and frequency held fixed.

Case | 4 kV/cm | 14 kV/cm
Equation (1) | −0.80 | +1.31
Computed band shape | −0.71 | +1.20
Half of velocity relaxation elastic | −0.50 | +0.86
τ halved | −0.42 | +1.46

In the third row the velocity relaxation rate stays at 1/τ, while energy relaxes at half that rate. The signs survive in these cases, but the magnitudes at 4 kV/cm fall by up to about half. Using a barrier mass of 0.092 reduces Δ to 37.5 meV. Since x_n does not contain Δ, the velocities of equation (1) then scale with ΔC, which lowers them by about 36 %; with the computed band shapes the reduction at 4 and 14 kV/cm is about 34 %.

Coherent propagation including higher minibands, at 14 kV/cm with both fields switched on suddenly, puts a few per cent of the population above the lowest miniband during 1 ps. The figure depends on the sampling: the time average is 3 % for the four initial k values used in the program, but roughly 1 to 2 % for twelve values spread evenly over the Brillouin zone, depending on the phase of the ac field. For a single initial state the figure can briefly exceed 10 %. These figures include reversible mixing, so they are not a loss rate. Their effect on v_dc was not calculated. Nor was the change of the collision term by the field, which may matter because the peak potential drop per period at 14 kV/cm bias, 0.8 × 39 = 31 meV, is comparable with both kT and Δ.

The uniform-field assumption can also fail. At a density of 10¹⁵ cm⁻³, degeneracy changes C by 0.05 %. An electron current oscillating sinusoidally with velocity amplitude v0C would screen the ac field by 0.14 kV/cm, small beside 25 kV/cm. However, the uncompensated charge of all electrons in 20 periods would produce a field step of 2.2 kV/cm, more than half of the 4 kV/cm bias. The negative mobility also makes field fluctuations of long wavelength grow at zero bias, with a time constant of 36 ps. Below a wavelength of about 1 µm diffusion makes them decay instead, and 20 periods are only 0.16 µm long. The growth is not confined to zero bias: at 4 kV/cm the time constant is about 37 ps and the limiting wavelength about 1.2 µm. At 10¹⁶ cm⁻³ the field step is ten times larger, the long-wavelength growth is about ten times faster, and the limiting wavelength at zero bias falls to about 0.33 µm, only twice the length of 20 periods, so shortness no longer gives a safe margin. Where field and density vary along the sample, equation (1) describes only the drift of the electrons. The device current then also requires diffusion and Poisson's equation.

If the absorbed power at 4 kV/cm and 10¹⁵ cm⁻³ all stays in the superlattice, with a heat capacity of 1.7 J/(cm³ K), the lattice warms by about 4 K per microsecond. A fixed temperature of 300 K therefore presupposes short pulses or effective heat removal. The numerical output lists the orders up to |n| = 4 and further bias points.

Calculated quantities

```
well, barrier, period: 6.0, 2.0, 8.0 nm; offset 0.25 eV
masses well, barrier: 0.067, 0.092 m0; T 300 K
tau 0.20 ps; frequency 2.0 THz; ac field 25 kV/cm
miniband width Delta: 47.71 meV
width shift, 21 to 41 plane waves: 0.00114 meV
width from wave matching, equal masses: 47.71 meV
gap to second miniband at zone edge: 98.2 meV
kT: 25.85 meV; photon energy: 8.271 meV
hbar/tau: 3.291 meV
thermal factor C: 0.4184
v0: 28.994 1e6 cm/s; v0*C: 12.130 1e6 cm/s
Esaki-Tsu peak velocity: 6.065 1e6 cm/s
Esaki-Tsu peak field: 4.114 kV/cm
field shift per photon: 10.339 kV/cm
omega*tau: 2.5133; alpha: 2.4180
n, J_n^2, contribution at 4 and at 14 kV/cm (1e6 cm/s)
-4  0.00435  -0.0057  -0.0078
-3  0.04057  -0.0732  -0.1124
-2  0.18822  -0.5308  -1.0195
-1  0.26654  -1.4764  +1.6056
+0  0.00005  +0.0003  +0.0002
+1  0.26654  +0.8570  +0.5313
+2  0.18822  +0.3703  +0.2671
+3  0.04057  +0.0570  +0.0446
+4  0.00435  +0.0047  +0.0039
sum of these nine: -0.7968, +1.3129 1e6 cm/s
full sum: -0.7969, +1.3128 1e6 cm/s
Boltzmann solution: -0.7969, +1.3128 1e6 cm/s
largest |Boltzmann - sum| / (v0 C), ten cases: 1.1e-08
dc field (kV/cm), velocity without ac, with ac (1e6 cm/s)
  2  +4.7697  -0.3996
  4  +6.0624  -0.7969
  6  +5.6571  -1.1242
  8  +4.9330  -1.0839
 11  +3.9797  +0.5247
 14  +3.2809  +1.3128
 20  +2.3937  +1.3297
velocity turns positive at: 10.22 kV/cm
zero-bias mobility without ac: 2949 cm2/Vs
with ac: -199.3 cm2/Vs; ratio -0.0676
power per electron at 4 kV/cm: dc -3.187, total 44.075 meV/ps
slow-drive error at omega*tau 0.02, 0.01: -3.79e-06, -9.46e-07
NEGLECTED EFFECTS (velocities at 4, 14 kV/cm in 1e6 cm/s)
computed band shape: -0.7136, +1.1986
half of velocity relaxation elastic: -0.5020, +0.8600
tau halved: -0.4175, +1.4646
width with barrier mass: 37.49 meV
density 1e+15 cm-3: degeneracy changes C by -0.046 %
upper-miniband population, 14 kV/cm: mean 3.05e-02, max 5.47e-02
growth time of field fluctuations at zero bias: 36 ps
space-charge field, 20 periods: 2.24 kV/cm
ac screening field, upper bound: 0.135 kV/cm
lattice heating at 4 kV/cm: 4.15 K/us
```
